# Pressure Scaling of Diffusion-Limited First-Order Infiltration

A deposition calculation gives the precursor uptake of a porous part at 100 Torr, and the process is to be moved to 400 Torr with the same gas mixture and temperature. The new feed rate depends on one decision: should the uptake be multiplied by four? For a deep pore in which bulk diffusion controls the supply, the factor is close to two. In a pore narrow enough for Knudsen diffusion, it is close to four.

## Why the linear rule tempts

The belief is that a first-order surface reaction makes the infiltration rate proportional to total pressure. At fixed mole fraction $y$ and temperature $T$, the precursor concentration at the pore mouth is

$$C_0=\frac{yP}{RT},$$

and the reaction rate per unit wall area is $kC$. If the first-order constant $k$ does not depend on pressure, the wall rate at the mouth is indeed proportional to $P$. The mistake is to carry this local result over to the whole pore, because pressure may also change the depth to which the precursor penetrates.

Here "infiltration rate" means the total uptake $U$, the amount of precursor consumed per unit time and per unit cross-section of the pore. The rate at a chosen depth is a different quantity and can follow a different law.

## How pressure enters the diffusivity

Take a straight cylindrical pore of diameter $d$. A tracer molecule of speed $v$ flies freely until it hits another molecule or the wall. Assume that either collision leaves its axial velocity with zero mean, independent of its earlier value. The diffusivity is the time integral of the axial velocity correlation, so only the first flight contributes. If the wall lies a distance $s$ ahead and the mean free path in the gas is $\lambda$, the expected duration of that flight is

$$\int_0^{s/v}e^{-vt/\lambda}\,dt=\frac{\lambda}{v}\left(1-e^{-s/\lambda}\right).$$

Multiplying by the squared axial velocity $v^2u_z^2$ and averaging over positions and directions gives

$$D=v\lambda\left\langle u_z^2\left(1-e^{-s/\lambda}\right)\right\rangle .$$

When $\lambda\ll d$, the exponential is negligible for almost all starting points. Since $\langle u_z^2\rangle=1/3$, the bulk value is $D_b=v\lambda/3$. At fixed temperature and composition $\lambda\propto1/P$, hence $D_b\propto1/P$.

When $\lambda\gg d$, the expansion $1-e^{-s/\lambda}\approx s/\lambda$ cancels $\lambda$ and leaves $D_K=v\langle u_z^2s\rangle$. Write $s=\ell/\sqrt{1-u_z^2}$, where $\ell$ is the distance to the wall projected on the cross-section. Averaging along chords at offset $p$ from the axis, with $a=d/2$, gives

$$\langle\ell\rangle=\frac{1}{\pi a^2}\int_{-a}^{a}2(a^2-p^2)\,dp=\frac{8a}{3\pi}=\frac{4d}{3\pi}.$$

The directional factor is $\int_0^1u^2(1-u^2)^{-1/2}du=\pi/4$. Their product is $d/3$, and averaging over thermal speeds replaces $v$ by the mean speed $\bar v$:

$$D_K=\frac{d\bar v}{3},\qquad \bar v=\sqrt{\frac{8RT}{\pi M}},$$

with $M$ the molar mass. No pressure appears.

Between the limits I use the interpolation

$$\frac1D=\frac1{D_K}+\frac1{D_b}.$$

For $\lambda/d$ from 0.01 to 100, its largest error relative to the single-speed average above was 4.9% on the sampled points.

## The pore balance

Let the pore have depth $L$ and a closed inner end. The precursor is dilute, the state is steady and isothermal, no reaction occurs in the gas, and $C$ is uniform across each section. A slice of thickness $dx$ has cross-section $\pi d^2/4$ and wall area $\pi d\,dx$. Equating the net diffusive supply to the wall consumption,

$$\frac{\pi d^2}{4}D\frac{d^2C}{dx^2}\,dx=\pi d\,kC\,dx
\quad\Longrightarrow\quad
\frac{d^2C}{dx^2}=\frac{4k}{dD}\,C .$$

Define the Thiele modulus by

$$\phi=L\sqrt{\frac{4k}{dD}} .$$

The equation is then $C''=(\phi/L)^2C$. Its solution with zero slope at $x=L$ is a multiple of $\cosh[\phi(1-x/L)]$, and $C(0)=C_0$ fixes the multiple:

$$C(x)=C_0\frac{\cosh[\phi(1-x/L)]}{\cosh\phi}.$$

In steady state the total uptake equals the flux entering the mouth. Differentiating brings down a factor $-\phi/L$, which cancels the minus sign in Fick's law:

$$U=-D\,C'(0)=\frac{C_0D}{L}\,\phi\tanh\phi .$$

For $\phi\gg1$, $\tanh\phi\to1$, and inserting $\phi$ gives

$$U\to C_0\sqrt{\frac{4kD}{d}} .$$

Since $C_0\propto P$, the two strong-limit laws follow:

$$D\propto P^{-1}\Rightarrow U\propto P^{1/2},\qquad
D\propto P^{0}\Rightarrow U\propto P .$$

The penetration depth $L/\phi=\sqrt{dD/4k}$ shows the mechanism. In this strong limit, the uptake equals the mouth wall rate times the wall area within this depth. In bulk diffusion, raising the pressure fourfold quadruples the wall rate at the mouth but halves the active depth. In Knudsen diffusion the depth stays the same.

## Between the limits

Let $\beta=D/D_b$, the fraction of the diffusion resistance due to gas collisions. Only $1/D_b$ depends on pressure, so

$$\frac{d\ln D}{d\ln P}=-D\,\frac{1}{D_b}=-\beta,
\qquad \frac{d\ln\phi}{d\ln P}=\frac{\beta}{2}.$$

Also,

$$\frac{d\ln(\phi\tanh\phi)}{d\ln\phi}=1+\frac{\phi}{\sinh\phi\cosh\phi}=1+S,\qquad S=\frac{2\phi}{\sinh2\phi}.$$

Adding the contributions of $C_0$, $D$ and $\phi\tanh\phi$ gives the local exponent

$$n=\frac{d\ln U}{d\ln P}=1-\beta+\frac{\beta}{2}(1+S)=1-\frac{\beta}{2}(1-S).$$

For small $\phi$, $S\to1$ and $n\to1$ even in bulk diffusion: the whole wall sees nearly the mouth concentration. The exponent approaches one half when both $\beta\to1$ and $\phi\to\infty$.

## Two pores, the same fourfold rise

Take round model parameters: $T=1300$ K, $M=100$ g/mol, $y=0.02$, $k=0.20$ cm/s and $D_bP=2000$ cm² Torr/s. The mean speed is 525 m/s.

The wide pore has $d=100$ µm and $L=20$ mm, so $D_K=174.9$ cm²/s. At 100 Torr, $D_b=20$ cm²/s, and

$$D=\left(\frac1{20}+\frac1{174.9}\right)^{-1}=17.95\ \text{cm}^2/\text{s},$$

$$\phi=2\sqrt{\frac{4(0.20)}{0.01(17.95)}}=4.22 .$$

With $C_0=24.67$ nmol/cm³, the uptake is

$$U=\frac{24.67\times10^{-9}\times17.95}{2}\times4.22
=0.93\times10^{-6}\ \text{mol cm}^{-2}\text{s}^{-1},$$

where $\tanh\phi$ is one to this precision.

At 400 Torr, $C_0$ is four times larger but $D$ has fallen to 4.86 cm²/s. The expected ratio is

$$4\sqrt{\frac{4.86}{17.95}}=2.08 .$$

A finite-volume solution of the pore balance, which does not use the hyperbolic formulas, also gives 2.08: the uptake rises from 0.934 to 1.946 µmol cm⁻² s⁻¹. The linear rule would predict 3.74, which is 92% above the model result. The ratio slightly exceeds two because wall collisions still supply part of the resistance; with bulk diffusion alone it is 2.00. Its last digit depends on the interpolation for $D$: the single-speed average gives 2.07.

The fine pore has $d=1$ µm and $L=1$ mm and is taken from 5 to 20 Torr. Its $D$ barely moves, from 1.741 to 1.719 cm²/s, while $\phi$ is about 6.8 at both pressures. The uptake rises by a factor of 3.97. The last digits again depend on the interpolation: the single-speed average gives $D$ from 1.730 to 1.690 cm²/s and a factor of 3.95. This pore is strongly diffusion-limited, yet nearly linear in pressure. The classification belongs to the pore and the pressure together: the two resistances in this pore become equal near 1140 Torr. Taken from 100 to 400 Torr, as in the opening question, the same pore would give a factor of only about 3.6. At those pressures and the same depth the factor is not monotonic in diameter: it is 3.95 at 0.1 µm, where $\beta$ is small, about 3.2 at 3 to 10 µm, and 3.85 at 100 µm, where $\phi$ is small. A shallower pore or a smaller $k$ also brings it closer to four.

A third case separates bulk diffusion from diffusion limitation. Shortening the wide pore to 1 mm at 100 Torr gives $\phi=0.21$ and $n=0.99$. Gas collisions still provide most of the diffusion resistance, but that resistance no longer controls the uptake.

## More uptake can mean less deposit at depth

The wall rate at the closed end is $kC_0/\cosh\phi$. Since $d\ln(\cosh\phi)/d\ln\phi=\phi\tanh\phi$, its pressure exponent is

$$n_{\text{end}}=1-\frac{\beta}{2}\phi\tanh\phi .$$

This is negative when $\beta\phi\tanh\phi>2$. With 12 cm³ of solid deposited per mole of precursor, closed-end growth in the wide pore falls from 0.062 to 0.005 µm/h between 100 and 400 Torr, while mouth growth rises from 2.1 to 8.5 µm/h. The doubled uptake is therefore concentrated near the entrance. In this pore, with everything but pressure held fixed, closed-end growth is greatest near 34 Torr, at about 0.10 µm/h. These values are sensitive to $D$: with the single-speed average in place of the interpolation, the 100 Torr growth is 0.065 µm/h and the optimum lies near 36 Torr.

## Where the scaling can fail

The derivation fixes the composition at the pore mouth. A reactor usually fixes it farther away, across a gas film of thickness $\delta$. If a fraction $\varepsilon$ of the outer face is open pore and deposition on the solid remainder is neglected, flux continuity gives

$$C_{\text{ext}}-C_0=\frac{\varepsilon\delta U}{D_b}.$$

Writing $U=gC_0$ and eliminating $C_0$,

$$U=\frac{gC_{\text{ext}}}{1+\varepsilon g\delta/D_b}.$$

For $\varepsilon=0.30$ and $\delta=1$ mm, the film lowers the wide-pore uptake by 5.4% at 100 Torr and 10.6% at 400 Torr, relative to no film. The uptake ratio becomes 1.97. Including deposition on the solid part of the face at the same $k$ changes the 400 Torr loss to 10.8% and the ratio to 1.96. If the film dominates at fixed thickness, $U\to C_{\text{ext}}D_b/(\varepsilon\delta)$, which is independent of pressure.

The rate constant may also vary. If $k\propto P^m$, then $d\ln\phi/d\ln P=(m+\beta)/2$, and the same addition of terms gives

$$n=1+\frac{m-\beta}{2}+\frac{m+\beta}{2}S .$$

For $m=0.5$, the wide-pore exponent at 100 Torr changes from 0.55 to 0.80. A measured exponent alone therefore does not identify the diffusion mechanism.

These parameters lie roughly in the regime of isothermal chemical vapour infiltration of fibre preforms, but both examples are deliberately severe. The fine pore would close at its mouth in 4.7 h at 5 Torr and 1.2 h at 20 Torr, with closed-end growth only about 0.2% of the mouth value. In the wide pore, growth of several micrometres per hour at the mouth, with almost none at the end, would be a poor densification process. At the initial 400 Torr rate the mouth would close in 5.9 h, against 23.5 h at 100 Torr, so the available run time falls fourfold although the uptake only doubles. The concentration profile adjusts in well under a second, so the steady balance is sound at each moment, but the calculated uptake belongs to the initial geometry. Real preforms also have connected pores of many sizes, and their chemistry may involve gas-phase intermediates; neither effect is quantified here, nor is reaction heating.

Product gas can be assessed within the model. If each precursor molecule consumed yields two extra gas molecules, the resulting outward flow lowers the wide-pore uptake by a little over 1% at both pressures. This hardly alters the ratio. For the decision at the start, the factor of two is thus a conditional result: it was derived for a deep pore, mainly bulk diffusion at both pressures, a pressure-independent $k$ and a nearly fixed mouth composition. The numerical output lists the values for both pores.

## Computed values

```
T 1300 K; molar mass 100 g/mol; mole fraction 0.02
k 0.20 cm/s; D_bulk*P 2000 cm^2 Torr/s
solid volume 12.0 cm^3/mol; mean speed 524.6 m/s
porosity 0.30; film 1.0 mm; extra gas moles 2; viscosity 4.0e-05 Pa s
largest diffusivity interpolation error 4.86 %
wall reaction probability 4k/v 1.52e-05
wide pore: diameter 100 um, depth 20 mm, D_K 174.879 cm^2/s, D_b=D_K at 11.4 Torr
 100 Torr: D_b 20.00, D 17.947 cm^2/s; beta 0.8974; phi 4.223
  mouth conc 24.669 nmol/cm^3; uptake 0.9344 umol/cm^2/s; depth L/phi 4.736 mm
  exponent: uptake 0.5529, closed end -0.894
  growth: mouth 2.131, closed end 0.0625 um/h
  film lowers uptake 5.38 %; product flow lowers it 1.171 %
  mouth closes in 23.46 h; diffusion time 0.223 s; radial variation 2.8e-03 %
  viscous pressure rise 0.0669 %
 400 Torr: D_b 5.00, D 4.861 cm^2/s; beta 0.9722; phi 8.114
  mouth conc 98.677 nmol/cm^3; uptake 1.9459 umol/cm^2/s; depth L/phi 2.465 mm
  exponent: uptake 0.5139, closed end -2.944
  growth: mouth 8.526, closed end 0.00511 um/h
  film lowers uptake 10.58 %; product flow lowers it 1.268 %
  mouth closes in 5.86 h; diffusion time 0.823 s; radial variation 1.0e-02 %
  viscous pressure rise 0.0047 %
 pressure x4: uptake x2.0826, closed end x0.0817, uptake with film x1.9681
fine pore: diameter 1 um, depth 1 mm, D_K 1.749 cm^2/s, D_b=D_K at 1143.6 Torr
 5 Torr: D_b 400.00, D 1.741 cm^2/s; beta 0.0044; phi 6.778
  mouth conc 1.233 nmol/cm^3; uptake 0.1456 umol/cm^2/s; depth L/phi 0.148 mm
  exponent: uptake 0.9978, closed end 0.985
  growth: mouth 0.107, closed end 0.000243 um/h
  film lowers uptake 0.88 %; product flow lowers it 0.006 %
  mouth closes in 4.69 h; diffusion time 0.00574 s; radial variation 2.9e-04 %
 20 Torr: D_b 100.00, D 1.719 cm^2/s; beta 0.0172; phi 6.822
  mouth conc 4.934 nmol/cm^3; uptake 0.5785 umol/cm^2/s; depth L/phi 0.147 mm
  exponent: uptake 0.9914, closed end 0.941
  growth: mouth 0.426, closed end 0.000928 um/h
  film lowers uptake 3.40 %; product flow lowers it 0.023 %
  mouth closes in 1.17 h; diffusion time 0.00582 s; radial variation 2.9e-04 %
 pressure x4: uptake x3.9741, closed end x3.8274, uptake with film x3.8731
pure mechanisms, pressure x4: bulk x2.0013, Knudsen x4.0000
short wide pore: depth 1 mm, 100 Torr, phi 0.211, exponent 0.9869
if k varies as P^0.5: wide-pore exponent at 100 Torr 0.8039
wide pore, best closed-end pressure 34.02 Torr: growth 0.0973 um/h, phi 2.697, beta 0.748
```
